Dear colleague,

The smallest two-mode model of the polarisation in your mixed-oxide capacitor film reproduces the three-point formula for the permittivity exactly. I treat a model film whose grains are small compared with its thickness, so that bulk averages apply.

## Conventions

Phases 1 and 2 have positive, scalar, static relative permittivities $\varepsilon_1,\varepsilon_2$ and volume fractions $f_1+f_2=1$, both nonzero. The mixture is statistically homogeneous and isotropic in $d$ dimensions, with effective relative permittivity $\varepsilon$. Angle brackets are volume averages, and $\chi$ is 1 in phase 2 and 0 in phase 1. Define

$$\beta=\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_2+(d-1)\varepsilon_1},\qquad \beta_e=\frac{\varepsilon-\varepsilon_1}{\varepsilon+(d-1)\varepsilon_1}.$$

The general statement is

$$\frac{f_2^2\beta^2}{\beta_e}=f_2\beta-\sum_{n\ge2}A_n\beta^n,\qquad A_2=0,\qquad A_3=(d-1)f_1f_2\zeta_2,$$

where the $A_n$ are defined by expansion about $\beta=0$ and $0\le\zeta_2\le1$.

## From the film to a matrix

Let $\mathbf P=\epsilon_0(\varepsilon_{\rm local}-\varepsilon_1)\mathbf E$ be the polarisation in excess of phase 1. Put $\mathbf p=\mathbf P/(d\,\epsilon_0\varepsilon_1)$ and $\mathbf F=\mathbf E+\mathbf p$. Then $\mathbf p=\beta\chi\mathbf F$ locally, and $\langle\mathbf p\rangle=\beta_e\langle\mathbf F\rangle$ on average.

With no free charge and a curl-free field, each Fourier component with $\mathbf k\ne0$ obeys $\mathbf E_{\mathbf k}=-d\,\hat{\mathbf k}(\hat{\mathbf k}\cdot\mathbf p_{\mathbf k})$. Hence

$$\mathbf F=\langle\mathbf F\rangle+H\mathbf p,\qquad H_{\mathbf k}=I-d\,\hat{\mathbf k}\hat{\mathbf k}\ \ (\mathbf k\neq0),\qquad H_{0}=0.$$

Let $\mathbf n$ be the unit vector along $\langle\mathbf F\rangle$. Use $\langle\mathbf u\cdot\mathbf v\rangle$ as the inner product $(\mathbf u,\mathbf v)$, and set $M=\chi H\chi$. Solving for $\mathbf p$ gives

$$\beta_e=f_2\beta\,\big(\mathbf u_0,(1-\beta M)^{-1}\mathbf u_0\big),\qquad \mathbf u_0=\chi\mathbf n/\sqrt{f_2}.$$

The mode $\mathbf u_0$ is uniform polarisation of phase 2. By isotropy, the directional average of $\mathbf n\cdot H_{\mathbf k}\mathbf n$ is zero, so $(\mathbf u_0,M\mathbf u_0)=0$. Therefore $M\mathbf u_0=b\,\mathbf u_1$, where $\mathbf u_1$ is a unit mode orthogonal to $\mathbf u_0$. It carries no mean polarisation along $\mathbf n$, but it acts back on $\mathbf u_0$.

## What the three-point parameter measures

The coupling follows from $f_2b^2=\langle\chi|H\chi\mathbf n|^2\rangle$. Without the leading $\chi$, this average runs over both phases. The directional average of $\mathbf n\cdot H_{\mathbf k}^2\mathbf n$ is $d-1$, and the mean square of $\chi-f_2$ is $f_1f_2$, so

$$\langle|H\chi\mathbf n|^2\rangle=(d-1)f_1f_2.$$

Define $\zeta_2$ as the share of this mean square that lies in phase 2. A share lies between 0 and 1, and

$$b^2=(d-1)f_1\zeta_2 .$$

Written out in positions, $\langle\chi|H\chi\mathbf n|^2\rangle$ contains $\chi$ at three points. Thus $\zeta_2$ is an integral of $S_3$, the probability that three points all lie in phase 2.

## Your spherical cells

Let spherical cells, with sizes extending down to zero, fill space. Each cell is assigned to phase 2 independently with probability $f_2$. Write $\chi=f_2+\delta$. The constant part is removed by $H$, so

$$\langle\chi|H\chi\mathbf n|^2\rangle=f_2\langle|H\delta\mathbf n|^2\rangle+\langle\delta|H\delta\mathbf n|^2\rangle .$$

In the last term, independence leaves contributions in which all three points share one cell. A uniformly polarised sphere has the internal field $\mathbf E=-\mathbf p$, hence $\mathbf F=0$ inside it. The last term vanishes, and $\zeta_2=f_2$.

## The two-mode model

Keep $\mathbf u_0$ and $\mathbf u_1$, and let $a=(\mathbf u_1,M\mathbf u_1)$. The matrix and the equations for the two relative amplitudes are

$$M=\begin{pmatrix}0&b\\ b&a\end{pmatrix},\qquad c_0=1+\beta b\,c_1,\qquad c_1=\beta b\,c_0+\beta a\,c_1 .$$

Since $\beta_e=f_2\beta c_0$, the solution is

$$\beta_e=f_2\beta\,\frac{1-a\beta}{1-a\beta-b^2\beta^2},\qquad \frac{f_2^2\beta^2}{\beta_e}=f_2\beta-\frac{f_2b^2\beta^3}{1-a\beta}.$$

The smallest model has $a=0$. Its series then stops after $A_3=f_2b^2$, and solving the definition of $\beta_e$ for $\varepsilon$ gives

$$\boxed{\frac{\varepsilon}{\varepsilon_1}=\frac{1+(d-1)f_2\beta-(d-1)f_1\zeta_2\beta^2}{1-f_2\beta-(d-1)f_1\zeta_2\beta^2}}$$

For your cells in $d=3$, insert $\zeta_2=f_2$, which makes $b^2=2f_1f_2$.

## Numbers

Take assumed permittivities $\varepsilon_1=$ 10 and $\varepsilon_2=$ 40, and an assumed fraction $f_2=$ 0.4. Then $\beta=$ 0.500 and $b^2=$ 0.480.

The amplitude ratio is $c_1/c_0=b\beta=$ 0.346. This is the root-mean-square strength of the non-uniform polarisation relative to the uniform part. The feedback raises $\beta_e$ from 0.200 to 0.227, and the permittivity follows:

| Model | $\varepsilon$ |
|---|---|
| Uniform mode alone ($b=0$) | 17.5 |
| Two modes, phase 1 as reference | 18.8 |
| Two modes, phase 2 as reference | 19.1 |

For the last row, exchange the phase labels. The share in phase 1 is $1-\zeta_2=f_1$, so $b^2$ is unchanged, while the contrast becomes $(\varepsilon_1-\varepsilon_2)/(\varepsilon_1+2\varepsilon_2)=$ −0.333. The diagonal element is again set to zero.

## Comparison with the general statement

The full operator $M$ has the same first two rows of information: the zero, $b$ and $a$. It therefore gives the same $A_2=0$ and $A_3=f_2b^2$, and also $A_4=f_2b^2a$. If $M\mathbf u_1$ has a component of size $t$ along a third mode, then

$$A_5=f_2b^2(a^2+t^2),$$

so the third mode first enters at fifth order.

For the two-mode model with $a=0$, the boxed formula is exact. For the cell material, the derivation fixes $b$ but leaves $a$ and $t$ open, and the formula is the truncation after $A_3$. The last two table rows differ, whereas one film has one permittivity. At this contrast the truncation therefore cannot be exact for your cells from both reference phases.